\section*{Orthogonality theorem and unitarity of $S$}

\subsection*{1. Premises and conventions}

The Hilbert space is $\mathcal H=L^2(\mathbb R^3)$ for one spinless particle of mass $m$. The inner product is linear in its second argument. The Hamiltonians are
\begin{equation}
H_0=-\frac{\hbar^2}{2m}\nabla^2,\qquad H=H_0+V,
\end{equation}
where $V(\mathbf r)$ is real, bounded and zero outside a bounded region. Hence $V\in L^2$, and $H$ is self-adjoint on the domain of $H_0$.

A bound state is a normalizable eigenvector of $H$. The closed span of all bound states is $\mathcal H_b$, with orthogonal projection $P_b$. The M{\o}ller operators are the strong limits
\begin{equation}
\Omega_\pm=\lim_{t\to\mp\infty}W(t),\qquad W(t)=e^{iHt/\hbar}e^{-iH_0t/\hbar},
\label{moller}
\end{equation}
so $\Omega_+$ belongs to the incoming asymptote at $t\to-\infty$. The scattering operator is
\begin{equation}
S=\Omega_-^\dagger\Omega_+ .
\end{equation}

\subsection*{2. The limits exist}

The free propagator is a Gaussian integral over wave vectors. Its kernel has modulus $(m/2\pi\hbar|t|)^{3/2}$, so for a Schwartz function $\varphi$
\begin{equation}
\|e^{-iH_0t/\hbar}\varphi\|_\infty\le\left(\frac{m}{2\pi\hbar|t|}\right)^{3/2}\|\varphi\|_1 .
\label{spread}
\end{equation}
Differentiation of $W(t)\varphi$ leaves $V=H-H_0$ between the exponentials:
\begin{equation}
\left\|\frac{d}{dt}W(t)\varphi\right\|
=\frac1\hbar\|Ve^{-iH_0t/\hbar}\varphi\|
\le\frac{\|V\|_2}{\hbar}\left(\frac{m}{2\pi\hbar|t|}\right)^{3/2}\|\varphi\|_1 .
\end{equation}
The right side is integrable at $|t|\to\infty$, so $W(t)\varphi$ is Cauchy in both time directions. Schwartz functions are dense and $\|W(t)\|=1$, so the limits exist on all of $\mathcal H$.

\subsection*{3. Isometry and range}

Each $W(t)$ is unitary, and strong limits preserve norms. Therefore
\begin{equation}
\Omega_\pm^\dagger\Omega_\pm=1 .
\label{iso}
\end{equation}
An isometry has a closed range. Define $P_\pm=\Omega_\pm\Omega_\pm^\dagger$. This operator is self-adjoint, and \eqref{iso} gives
\begin{equation}
P_\pm^2=\Omega_\pm(\Omega_\pm^\dagger\Omega_\pm)\Omega_\pm^\dagger=P_\pm,\qquad
P_\pm\Omega_\pm\varphi=\Omega_\pm\varphi .
\end{equation}
The range of $P_\pm$ lies in $\mathrm{Ran}\,\Omega_\pm$, and $P_\pm$ leaves every vector of $\mathrm{Ran}\,\Omega_\pm$ unchanged. So $P_\pm$ is the orthogonal projection onto $\mathrm{Ran}\,\Omega_\pm$.

\subsection*{4. Orthogonality theorem}

\textbf{Claim.} $\mathrm{Ran}\,\Omega_+$ and $\mathrm{Ran}\,\Omega_-$ are orthogonal to every bound state.

\textbf{Proof.} Let $H\chi=E\chi$. Moving $e^{iHt/\hbar}$ onto $\chi$ gives
\begin{equation}
\langle\chi,\Omega_\pm\varphi\rangle
=\lim_{t\to\mp\infty}e^{iEt/\hbar}\langle\chi,e^{-iH_0t/\hbar}\varphi\rangle .
\label{overlap}
\end{equation}
For $\epsilon>0$ choose Schwartz functions $\chi',\varphi'$ with $\|\chi-\chi'\|<\epsilon$ and $\|\varphi-\varphi'\|<\epsilon$. Then
\begin{equation}
|\langle\chi,e^{-iH_0t/\hbar}\varphi\rangle|
\le\epsilon\|\varphi\|+\epsilon\|\chi'\|
+\|\chi'\|_1\,\|e^{-iH_0t/\hbar}\varphi'\|_\infty .
\end{equation}
The last term vanishes for $|t|\to\infty$ by \eqref{spread}. Since $\|\chi'\|\le\|\chi\|+\epsilon$ and $\epsilon$ is arbitrary, the limit in \eqref{overlap} is zero. $\square$

Orthogonality extends to linear combinations and their limits, so
\begin{equation}
\mathrm{Ran}\,\Omega_\pm\subseteq\mathcal H_b^\perp .
\label{orth}
\end{equation}

\subsection*{5. Condition for a unitary $S$}

\textbf{Claim.} $S$ is unitary if and only if $\mathrm{Ran}\,\Omega_+=\mathrm{Ran}\,\Omega_-$.

\textbf{Proof.} Set $A=(1-P_-)\Omega_+$ and $B=(1-P_+)\Omega_-$. Since $1-P_\pm$ are projections,
\begin{align}
1-S^\dagger S&=\Omega_+^\dagger(1-P_-)\Omega_+=A^\dagger A,\\
1-SS^\dagger&=\Omega_-^\dagger(1-P_+)\Omega_-=B^\dagger B .
\end{align}
An operator $A^\dagger A$ vanishes exactly when $A$ does, because $\langle\varphi,A^\dagger A\varphi\rangle=\|A\varphi\|^2$. Hence
\begin{align}
S^\dagger S=1&\iff\mathrm{Ran}\,\Omega_+\subseteq\mathrm{Ran}\,\Omega_-,\\
SS^\dagger=1&\iff\mathrm{Ran}\,\Omega_-\subseteq\mathrm{Ran}\,\Omega_+ .
\end{align}
Unitarity requires both, which is equality of the ranges. $\square$

\subsection*{6. Completeness and the defect of $\Omega_\pm$}

Define the unitarity defect of the M{\o}ller operators by
\begin{equation}
D_\pm=\Omega_\pm^\dagger\Omega_\pm-\Omega_\pm\Omega_\pm^\dagger=1-P_\pm .
\end{equation}
It projects onto $(\mathrm{Ran}\,\Omega_\pm)^\perp$, which contains $\mathcal H_b$ by \eqref{orth}. Asymptotic completeness is the statement
\begin{equation}
\mathrm{Ran}\,\Omega_+=\mathrm{Ran}\,\Omega_-=\mathcal H_b^\perp .
\label{complete}
\end{equation}
The Agmon--Kato--Kuroda theorem supplies it for bounded $V=O(r^{-1-\delta})$ with $\delta>0$, a condition met by the present $V$. With \eqref{complete},
\begin{equation}
\boxed{\;\Omega_\pm\Omega_\pm^\dagger=1-P_b,\qquad D_\pm=P_b,\qquad
\mathrm{Tr}\,D_\pm=\dim\mathcal H_b\;}
\label{main}
\end{equation}
The trace follows in an orthonormal basis adapted to $\mathcal H_b\oplus\mathcal H_b^\perp$: each basis vector of $\mathcal H_b$ contributes 1, each of the others 0. It counts linearly independent bound states, degeneracy included. By Section 5, $S$ is unitary even when $D_\pm\neq0$.

\subsection*{7. Illustration: a spherical dot as a finite well}

\textbf{Model.} One electron in a spherical CdSe quantum dot is represented by $V=-V_0$ for $r<a$ and $V=0$ for $r>a$. The radius is $a=2$~nm. The effective mass $m=0.13\,m_e$, the same inside and outside, and the depth $V_0=1$~eV are assumed. The results are those of this model. Spin is left out.

With $s=r/a$ and $\psi=u(s)Y_{lm}/s$, the radial equation is
\begin{equation}
-u''+\left[\frac{l(l+1)}{s^2}-z_0^2\,\theta(1-s)\right]u=\varepsilon u,\qquad
z_0=\frac{a\sqrt{2mV_0}}{\hbar},
\end{equation}
with $E=\hbar^2\varepsilon/2ma^2$. Here $z_0=3.69$. Let $x_1=4.49$ be the first positive zero of the spherical Bessel function $j_1$. Then $\pi<z_0<x_1<3\pi/2$.

\textbf{Counting.} For $\varepsilon=-\eta^2<0$ put $x=\sqrt{z_0^2-\eta^2}$. The regular solution inside is $u=s\,j_l(xs)$; outside take the decaying solution. Let $G_l$ be the inner minus the outer value of $u'/u$ at $s=1$. Bound states are its zeros. For $v=\partial_\varepsilon u$ the radial equation gives $(u'v-uv')'=u^2$. Integration over each region yields
\begin{equation}
\frac{dG_l}{d\varepsilon}
=-\left[\frac{\int_0^1u^2ds}{u(1)^2}\right]_{\rm in}
-\left[\frac{\int_1^\infty u^2ds}{u(1)^2}\right]_{\rm out}<0 .
\end{equation}
So $G_l$ falls between its poles, which lie at $j_l(x)=0$; across each pole it jumps from $-\infty$ to $+\infty$. For $x\to0$ the inner value tends to $l+1$ and the outer one is negative, so $G_l>0$. For $\varepsilon\to0^-$ the outer value tends to $-l$, and $xj_l'=xj_{l-1}-(l+1)j_l$ gives
\begin{equation}
G_l(0^-)=z_0\,\frac{j_{l-1}(z_0)}{j_l(z_0)},\qquad j_{-1}(z)=\frac{\cos z}{z}.
\end{equation}
\begin{itemize}
\item $l=0$: there is one pole, at $x=\pi$, and hence one zero below it. Above it $G_0$ falls from $+\infty$ to $z_0\cot z_0>0$, without a zero. One level.
\item $l=1$: there is no pole, since $z_0<x_1$. The end value has the sign of $\sin z_0<0$. One level.
\item $l\ge2$: $j_1>0$ on $(0,z_0]$. From $(x^{l+1}j_l)'=x^{l+1}j_{l-1}$, induction gives $j_l>0$ there for all $l\ge2$. There is no pole and $G_l(0^-)>0$. No level.
\end{itemize}
There are no levels with $\varepsilon\le-z_0^2$, since the kinetic energy is positive. At $\varepsilon=0$ a normalizable solution needs $l\ge1$ and $j_{l-1}(z_0)=0$, which is excluded above. For $\varepsilon>0$ the outer solutions oscillate without decay in $u$ and are not normalizable.

The matching conditions of the two levels are
\begin{align}
l=0:&\quad x\cot x=-\eta,\\
l=1:&\quad \frac{x^2\sin x}{\sin x-x\cos x}=-\frac{\eta^2}{1+\eta}.
\end{align}
Their binding energies $|E|=V_0\eta^2/z_0^2$ are 0.569~eV for $l=0$ and 0.162~eV for $l=1$. With the degeneracy $2l+1$,
\begin{equation}
\mathrm{Tr}\,D_\pm=1+3=4 .
\end{equation}

\textbf{The defect on one vector.} Take the normalized $l=0$ vector $f$ with $u_f=\sqrt2\sin\pi s$ for $s<1$ and $u_f=0$ outside. Equation \eqref{main} demands
\begin{equation}
\|\Omega_\pm^\dagger f\|^2+\langle f,P_bf\rangle=1 .
\label{sum}
\end{equation}
Both terms follow from the overlap
\begin{equation}
\int_0^1\sin(xs)\sin(\pi s)\,ds=\frac{\pi\sin x}{\pi^2-x^2}.
\end{equation}

\emph{Bound part.} Let $x_b,\eta_b$ solve the $l=0$ condition. Then $\sin^2x_b=x_b^2/z_0^2$. The function equal to $\sin x_bs$ inside and $\sin x_b\,e^{-\eta_b(s-1)}$ outside has squared norm
\begin{equation}
\frac12-\frac{\sin2x_b}{4x_b}+\frac{\sin^2x_b}{2\eta_b}=\frac{1+\eta_b}{2\eta_b}.
\end{equation}
Of the bound states, the $l=0$ state alone overlaps with $f$, so
\begin{equation}
\langle f,P_bf\rangle=\frac{4\pi^2\eta_b x_b^2}{(1+\eta_b)\,z_0^2\,(\pi^2-x_b^2)^2}=0.788.
\end{equation}

\emph{Scattering part.} Let $y=ka$ and $x=\sqrt{y^2+z_0^2}$. By Ikebe's eigenfunction expansion, valid for this $V$, $\Omega_\pm$ maps the free wave $\sqrt{2/\pi}\sin ys$ to $e^{\pm i\delta_0}u_y$. Here $u_y$ is real, equals $\sqrt{2/\pi}\sin(ys+\delta_0)$ outside and $C\sin xs$ inside. Matching $u_y$ and $u_y'$ at $s=1$ and eliminating $\delta_0$ gives
\begin{equation}
C^2\left(\sin^2x+\frac{x^2}{y^2}\cos^2x\right)=\frac2\pi
\;\Rightarrow\;
C^2=\frac2\pi\,\frac{y^2}{y^2+z_0^2\cos^2x}.
\end{equation}
The phases drop out of the norm:
\begin{equation}
\|\Omega_\pm^\dagger f\|^2
=4\pi\int_0^\infty\frac{y^2\sin^2x}{(y^2+z_0^2\cos^2x)(x^2-\pi^2)^2}\,dy .
\end{equation}
Since $z_0>\pi$, we have $x^2-\pi^2>y^2$, so the part beyond $y=Y$ is below $4\pi/3Y^3$. Integration up to $Y=100$ gives $\|\Omega_\pm^\dagger f\|^2=0.212$.

The two parts add up to 1.0000, and their sum differs from 1 by less than the bound $4\pi/3Y^3$, as \eqref{sum} requires. The squared norm that $\Omega_\pm^\dagger$ removes from $f$ is its bound-state weight. Over a complete orthonormal basis these losses sum to $\mathrm{Tr}\,D_\pm=4$.